Signed overlap of two paired states: two derivations, and the Berry phase of a four-dot Kitaev ring

1. Statement and conventions

I take n fermion modes with {c_k, c†_l} = δ_kl and {c_k, c_l} = 0, and a vacuum with c_k|0⟩ = 0 and ⟨0|0⟩ = 1. For a complex skew-symmetric n×n matrix Z_i the unnormalised Thouless state is

|Φ_i⟩ = exp[½ Σ_kl (Z_i)_kl c†_k c†_l] |0⟩, i = 0, 1.

A star is the complex conjugate without transposition, so skewness gives Z† = −Z*. The Pfaffian of a skew 2n×2n matrix A is

Pf A = (1/(2ⁿ n!)) Σ_σ sgn(σ) A_σ(1)σ(2) A_σ(3)σ(4) … A_σ(2n−1)σ(2n),

with σ running over the permutations of 1…2n. The claim is

⟨Φ₀|Φ₁⟩ = (−1)^(n(n+1)/2) Pf A, A = [[Z₁, −1], [1, −Z₀*]], (R)

where 1 inside A is the n×n unit matrix. The square of the overlap is det(1 + Z₀†Z₁).

Check at n = 2. With (Z₁)₁₂ = z₁ and (Z₀)₁₂ = z₀ the states are |0⟩ + z_i c†₁c†₂|0⟩, so the overlap is 1 + z₀*z₁. The Pfaffian is A₁₂A₃₄ − A₁₃A₂₄ + A₁₄A₂₃ = −z₀*z₁ − 1, and the prefactor is (−1)³ = −1. The two sides agree.

2. Route A: a Grassmann integral

I introduce 2n anticommuting generators θ_k and θ̄_k. The integration rules are ∫dθ θ = 1 and ∫dθ 1 = 0, likewise for θ̄, and the innermost differential acts first. The measure is dμ = Π_k dθ̄_k dθ_k. For one mode this gives

∫dθ̄ dθ θθ̄ = 1, ∫dθ̄ dθ θ̄θ = −1.

Lemma. For polynomials f and g,

⟨0| f(c) g(c†) |0⟩ = ∫dμ exp(−Σ_k θ̄_k θ_k) f(θ) g(θ̄).

The substitutions c → θ and c† → θ̄ are consistent, because the c_k anticommute among themselves and so do the c†_k. Both sides are linear in f and in g, so monomials suffice. I take f = c_l(q) … c_l(1) and g = c†_k(1) … c†_k(p), with both index lists increasing. The left side is 1 if the two index sets coincide and 0 otherwise.

On the right, suppose a mode m occurs in one set but not in the other. Every term of the integrand then holds an odd number of generators of mode m, while the integral over that mode keeps terms with both θ_m and θ̄_m. The result is 0.

If the sets coincide, the product is θ_k(p) … θ_k(1) θ̄_k(1) … θ̄_k(p). The innermost pair is even and can be moved out, then the next one, which leaves Π θ_kθ̄_k. Each such pair integrates to 1. A mode absent from both sets contributes ∫dθ̄dθ (1 − θ̄θ) = 1. The right side is therefore 1, and the lemma holds.

Now the adjoint of the exponent of |Φ₀⟩ is

½ Σ_kl (Z₀*)_kl c_l c_k = −½ Σ_kl (Z₀*)_kl c_k c_l.

The lemma gives

⟨Φ₀|Φ₁⟩ = ∫dμ exp[½ θ̄Z₁θ̄ − ½ θZ₀*θ − Σ_k θ̄_kθ_k].

I collect the generators as η = (θ̄₁, …, θ̄_n, θ₁, …, θ_n). The blocks −1 and 1 of A contribute ½(−θ̄·θ + θ·θ̄) = −θ̄·θ, so the exponent is ½ ηᵀAη.

The integral keeps the term of degree 2n in the expanded exponential. That term is (½ηᵀAη)ⁿ/n!. Sorting the generators of each product into the order η₁η₂…η₂ₙ produces sgn(σ), so the term equals Pf(A) η₁η₂…η₂ₙ by the definition of the Pfaffian.

What remains is the integral of θ̄₁…θ̄_n θ₁…θ_n. I move θ₁ left past n−1 generators to stand behind θ̄₁, then θ₂ past n−2, and so on. This costs (−1)^(n(n−1)/2) and leaves Π_k θ̄_kθ_k, whose integral is (−1)ⁿ. The total sign is

(−1)^(n(n−1)/2 + n) = (−1)^(n(n+1)/2),

which is (R).

3. Route B: a differential equation and a polynomial argument

Here I use no Grassmann variables. I scale the second state with a real parameter s:

|Φ_s⟩ = exp[(s/2) Σ_kl (Z₁)_kl c†_k c†_l] |0⟩, f(s) = ⟨Φ₀|Φ_s⟩.

A product of more than n creation operators vanishes, so f is a polynomial in s. Also f(0) = ⟨Φ₀|0⟩ = 1.

Step 1, the pair amplitude. The commutator of c_k with the exponent is s Σ_m (Z₁)_km c†_m, and this commutes with the exponent. Hence

c_k|Φ_s⟩ = s Σ_m (Z₁)_km c†_m|Φ_s⟩, ⟨Φ₀|c†_k = Σ_m (Z₀*)_km ⟨Φ₀|c_m,

where the second relation is the adjoint of the first for Z₀ at s = 1. Let W_kl = ⟨Φ₀|c†_k c†_l|Φ_s⟩, which is skew. Then

W_kl = Σ_m (Z₀*)_km ⟨Φ₀|c_m c†_l|Φ_s⟩
= (Z₀*)_kl f − Σ_m (Z₀*)_km ⟨Φ₀|c†_l c_m|Φ_s⟩
= (Z₀*)_kl f − s Σ_mp (Z₀*)_km (Z₁)_mp W_lp.

Since W_lp = −W_pl, this reads W = Z₀* f + s Z₀*Z₁ W. For s near 0 the matrix 1 − sZ₀*Z₁ is invertible, and

W = (1 − sZ₀*Z₁)⁻¹ Z₀* f.

Step 2, the differential equation. Differentiating the exponential gives

f′ = ½ Σ_kl (Z₁)_kl W_kl = −½ tr(Z₁W) = −½ f tr[Z₁(1 − sZ₀*Z₁)⁻¹Z₀*].

Let D(s) = det(1 − sZ₀*Z₁). Jacobi's formula for the derivative of a determinant gives D′/D = −tr[(1 − sZ₀*Z₁)⁻¹Z₀*Z₁]. By cyclicity of the trace, f′ = ½ f D′/D. So f²/D is constant near s = 0, and its value at s = 0 is 1. Both f² and D are polynomials, so f² = D for every s. At s = 1 this is the squared overlap det(1 + Z₀†Z₁).

Step 3, the Pfaffian has the same square. Let

P(s) = (−1)^(n(n+1)/2) Pf A(s), A(s) = [[sZ₁, −1], [1, −Z₀*]].

Cayley's theorem says (Pf A)² = det A for skew A. Multiplying A(s) from the right by [[1, Z₀*], [0, 1]], whose determinant is 1, gives [[sZ₁, sZ₁Z₀* − 1], [1, 0]]. Exchanging the two block columns costs (−1)ⁿ, so

det A(s) = (−1)ⁿ det(sZ₁Z₀* − 1) = det(1 − sZ₁Z₀*) = det(1 − sZ₀*Z₁) = D(s),

where the third equality is Sylvester's determinant identity. Hence P² = D = f².

Step 4, the sign. At s = 0 the upper left block of A vanishes. A nonzero term of the Pfaffian must then pair each index k ≤ n with an index above n, and the block −1 permits the partner n + k alone. The block −Z₀* has no indices left to pair. The order 1, n+1, 2, n+2, … differs from the natural order by the sign (−1)^(n(n−1)/2), and the entries multiply to (−1)ⁿ. So Pf A(0) = (−1)^(n(n+1)/2) and P(0) = 1.

Now (f − P)(f + P) = 0 as a product of polynomials in s. One factor must vanish identically. At s = 0 the second factor equals 2, so f = P for every s. Setting s = 1 gives (R), including the cases where the overlap is zero.

4. The Kitaev ring under a 2π winding

I apply (R) to a model ring of four semiconductor quantum dots with one spin-polarised orbital each, n = 4. The Hamiltonian is

H(φ) = Σ_j [−t(c†_j c_j+1 + c†_j+1 c_j) − μ c†_j c_j + Δe^(iφ) c†_j c†_j+1 + Δe^(−iφ) c_j+1 c_j],

with j = 1…4 and the antiperiodic condition c₅ = −c₁. The assumed parameters are t = 0.02 meV, Δ = 0.01 meV and μ = 0.04 meV. The phase φ runs from 0 to 2π.

Ground state. With c†_k = ½ Σ_j e^(ikj) c†_j the allowed wave numbers are ±π/4 and ±3π/4. The pair (k, −k) with k > 0 has the Hamiltonian

ε_k(c†_k c_k + c†_−k c_−k) + d_k c†_k c†_−k + d_k* c_−k c_k, ε_k = −2t cos k − μ, d_k = 2iΔ sin k e^(iφ).

On the empty and doubly occupied states its matrix is [[0, d_k*], [d_k, 2ε_k]]. The lower eigenvalue is ε_k − E_k with E_k = √(ε_k² + |d_k|²), and its vector is (1, g_k) with

g_k = −d_k/(ε_k + E_k) = −i r_k e^(iφ), r_k = 2Δ sin k/(ε_k + E_k).

The two singly occupied states have energy ε_k, which lies higher by E_k. As sin k and Δ are nonzero, E_k > 0 and the ground state is unique for each φ. Back in the site basis it is a Thouless state with

Z(φ) = e^(iφ) X, X_jl = ½ Σ_k>0 r_k sin k(j − l).

X is real and skew, and Z(2π) = Z(0).

Overlap. The pairs are independent, so two points of the loop separated by δ have

⟨Φ(φ)|Φ(φ+δ)⟩ = Π_k>0 (1 + r_k² e^(iδ)). (S)

This is an independent value for (R). To evaluate the 8×8 Pfaffian I eliminate the block Z₁, which is invertible here because both r_k are nonzero. With Q = [[1, 0], [Z₁⁻¹, 1]] and det Q = 1,

A = Q [[Z₁, 0], [0, Z₁⁻¹ − Z₀*]] Qᵀ, so Pf A = Pf(Z₁) Pf(Z₁⁻¹ − Z₀*).

For n = 4 the prefactor in (R) is +1. The Pfaffian reproduces (S) numerically at δ = 2π/5, and so does a direct calculation in the 16-dimensional Fock space.

Berry phase. For M equally spaced points with Φ_M = Φ₀ I define

γ_M = −arg Π_j ⟨Φ_j|Φ_j+1⟩, j = 0…M−1, modulo 2π.

Each state enters once as a bra and once as a ket, so rescaling it by a complex factor leaves γ_M unchanged. A wrong sign in one overlap shifts γ_M by π.

The derivative of arg(1 + r²e^(iδ)) at δ = 0 is r²/(1 + r²), which is the probability p_k that the pair is occupied. With δ = 2π/M and M → ∞,

γ = −2π Σ_k>0 p_k = −π⟨N⟩ modulo 2π,

where ⟨N⟩ = 2 Σ_k>0 p_k is the mean particle number. For the assumed parameters ⟨N⟩ = 3.62, and γ = 1.20 rad after adding 4π.

Five points show what the sign does. Each of the five overlaps has the argument 2.31 rad, which lies between π/2 and π, so its real part is negative. The principal square root of det(1 + Z₀†Z₁) has a positive real part and therefore equals minus the overlap. Five such errors multiply to −1:

from the Pfaffian: γ₅ = 1.02 rad
from the principal root: γ₅ = −2.12 rad

The two values differ by π. The determinant fixes each overlap up to a sign and thus γ_M modulo π, while (R) fixes γ_M modulo 2π.

5. What each route assumes

Both routes assume a finite number n of modes, skew Z₀ and Z₁, the same normalised vacuum for both states, and the exponential form of section 1. That form gives ⟨0|Φ_i⟩ = 1, which fixes the phase of each state. States of odd particle number or orthogonal to the vacuum are outside the premises.

The order of the modes is not an extra convention. A permutation matrix T changes Z_i to TZ_iTᵀ and A to QAQᵀ with Q = diag(T, T). Since Pf(QAQᵀ) = det(Q) Pf(A) and det Q = (det T)² = 1, the overlap is unchanged.

Route A assumes the Grassmann integration rules and the stated order of the measure. It takes the Pfaffian from its definition, and needs neither an inverse matrix nor the relation between Pfaffian and determinant. The sign comes from reordering generators.

Route B assumes the anticommutation relations, Jacobi's formula, Sylvester's identity and Cayley's theorem. It needs the inverse of 1 − sZ₀*Z₁ near s = 0, where it exists, and carries the result to s = 1 because f, P and D are polynomials. The sign comes from the single point s = 0, where the overlap is 1.